# Part I. The inequality and its proof

## The result

Let every atom be a hard sphere with its Bondi radius. Multiply the radii by $s=1.17$ and leave the nuclei where they are. The volume of an isolated atom is multiplied by

$$s^3=1.17^3=1.601613,$$

a growth of 60.16 percent, or 60 percent in round figures. The growth is the same for every element, because the radius cancels from the ratio.

Now take two spheres of equal radius $r$ with centres a distance $d$ apart, and let $V(r,d)$ be the volume of their union. For any $s>1$,

$$V(sr,d)<s^3\,V(r,d)\qquad\text{when}\qquad 0<d<2sr. \tag{1}$$

Two distinct spheres that overlap at the start have $0<d<2r$, which lies inside this range. Their union therefore grows by less than 60.16 percent when $s=1.17$. The range also includes pairs that are separate at first and begin to overlap during the scaling. If $d=0$ or $d\ge 2sr$, the two sides of (1) are equal.

The reason is geometrical. Enlarging the radii at fixed nuclei produces the same shape as bringing the nuclei together at fixed radii and then magnifying the whole figure. The magnification supplies the factor $s^3$. Bringing the nuclei together hides more of each sphere inside the other, and so the union loses volume.

## Conventions

The union is the set of points that lie in at least one sphere. A region shared by both spheres is counted once. If the two atomic volumes were simply added, the shared region would be counted twice, and the sum would grow by the full factor $s^3$ whatever the distance.

The nuclei are held fixed in every comparison unless the text says otherwise. The algebra holds in any unit of length, including the atomic unit, the bohr. The numerical example uses angstrom. No energy enters, since the volumes are purely geometrical.

A Bondi radius is a tabulated van der Waals radius. The factor 1.17 is the customary enlargement in calculations of buried volume, a measure of how much of the space around a metal its ligands fill. The proof takes this factor as given and does not justify its value.

## The isolated atom

A sphere of radius $r$ is built from thin shells of radius $q$, area $4\pi q^2$ and thickness $dq$. Its volume is

$$V_1(r)=\int_0^r4\pi q^2\,dq=\frac{4\pi r^3}{3}. \tag{2}$$

Replacing $r$ by $sr$ gives

$$V_1(sr)=\frac{4\pi(sr)^3}{3}=s^3\,\frac{4\pi r^3}{3}=s^3V_1(r).$$

The square and the cube of the scale factor are

$$1.17^2=1.3689,\qquad 1.3689\times1.17=1.601613.$$

This proves the first statement. A 17 percent change in radius becomes a 60 percent change in volume because the factor acts once along each of three directions.

## The volume of the union

Put the first centre at the origin and the second at $z=d$ on the $z$ axis. For a point with coordinates $(x,y,z)$, the squared distances to the two centres differ by

$$\left(x^2+y^2+z^2\right)-\left(x^2+y^2+(z-d)^2\right)=2dz-d^2=2d\left(z-\frac d2\right).$$

For $d>0$ this is negative when $z<d/2$. A point on that side of the midplane is nearer to the first centre. If it lies in the second sphere, it must then lie in the first as well, because the radii are equal. The part of the union with $z<d/2$ is therefore just the part of the first sphere with $z<d/2$. The other half is its mirror image.

Let the spheres overlap or touch, so that $0\le d\le2r$. A slice of the first sphere at height $z$ is a disc of squared radius $r^2-z^2$ and area $\pi(r^2-z^2)$. The slices in the left half run from $z=-r$ to $z=d/2$, and $d/2\le r$ ensures that the upper limit lies within the sphere. Hence

$$V(r,d)=2\int_{-r}^{d/2}\pi(r^2-z^2)\,dz
=2\pi\left[r^2z-\frac{z^3}{3}\right]_{-r}^{d/2}.$$

At the upper limit the bracket equals

$$\frac{r^2d}{2}-\frac{d^3}{24},$$

and at the lower limit it equals

$$-r^3+\frac{r^3}{3}=-\frac{2r^3}{3}.$$

Subtracting the second from the first and multiplying by $2\pi$ gives

$$V(r,d)=\frac{4\pi r^3}{3}+\pi r^2d-\frac{\pi d^3}{12},
\qquad 0\le d\le2r. \tag{3}$$

When the spheres are separate, their volumes add:

$$V(r,d)=\frac{8\pi r^3}{3},\qquad d\ge2r. \tag{4}$$

Two limits serve as checks on (3). At $d=0$ the spheres coincide, and (3) gives the volume of one sphere. At $d=2r$ they touch, and (3) gives

$$\pi r^3\left(\frac43+2-\frac8{12}\right)=\frac{8\pi r^3}{3},$$

in agreement with (4).

The three terms of (3) respond differently to a change of radius at fixed $d$. The first gains a factor $s^3$, the second a factor $s^2$, and the third does not change. The second term falls short of cubic growth, which lowers the ratio. The third is negative and stays fixed, which raises the ratio. A comparison term by term therefore does not settle the sign, and the dependence on distance is needed.

## How the union depends on distance

Differentiate (3) with respect to $d$ at fixed $r$:

$$\frac{\partial V}{\partial d}
=\pi r^2-\frac{3\pi d^2}{12}
=\pi\left(r^2-\frac{d^2}{4}\right),\qquad 0\le d\le2r. \tag{5}$$

The two surfaces meet in a circle on the midplane. Each point of the circle is a distance $r$ from either centre and a distance $d/2$ from each centre along the axis. By Pythagoras the squared radius of the circle is $r^2-d^2/4$. The derivative (5) is thus the area of the disc bounded by that circle.

This area has a direct meaning. Suppose the union is cut along the midplane and the halves are moved apart by a small distance $\delta d$. A gap with the area of the disc and thickness $\delta d$ opens between them. When the centres separate by $\delta d$, the union fills this gap, apart from corrections of higher order in $\delta d$ at the rim.

For $d<2r$ the disc has positive area, so the union grows strictly with distance. At $d=2r$ the disc shrinks to a point. Beyond contact, (4) contains no $d$ and the volume is constant. In summary, $V(r,d)$ rises strictly from $d=0$ to $d=2r$ and is flat from there on.

## Trading larger radii for closer nuclei

Consider the enlarged spheres of radius $sr$ with their centres a distance $d$ apart. Divide every coordinate by $s$. A sphere of radius $sr$ becomes a sphere of radius $r$, and the distance between the centres becomes $d/s$. Each small volume is divided by $s^3$, one factor for each coordinate. The shrunken figure has volume $V(r,d/s)$, so

$$\frac{V(sr,d)}{s^3}=V\!\left(r,\frac ds\right),
\qquad\text{or}\qquad
V(sr,d)=s^3V\!\left(r,\frac ds\right). \tag{6}$$

This relation holds for separate as well as overlapping spheres, since the change of coordinates does not depend on whether they overlap.

If the distance were enlarged together with the radii, the same argument would give

$$V(sr,sd)=s^3V(r,d). \tag{7}$$

A uniform enlargement of the whole figure thus gives the full factor for the union too. The reduced growth in (1) comes from holding the nuclei fixed while the radii change.

## Proof of the inequality

Take $s>1$ and $d>0$. Then $d/s<d$. Since the volume never falls with distance,

$$V\!\left(r,\frac ds\right)\le V(r,d).$$

Equality requires both distances to lie on the flat part of the curve. The smaller one must then satisfy $d/s\ge2r$, that is, $d\ge2sr$. For $0<d<2sr$ the smaller distance lies on the rising part, and the inequality is strict. Multiplying by $s^3$ and using (6) gives

$$V(sr,d)=s^3V\!\left(r,\frac ds\right)<s^3V(r,d),$$

which is (1).

The cases outside the range are easily understood. At $d=0$ there is in effect one sphere, and it grows by $s^3$. At $d\ge2sr$ the spheres do not overlap even after enlargement, and each grows by $s^3$ independently. For $2r\le d<2sr$ the spheres start without overlap but acquire one, and this alone makes the growth smaller than $s^3$.

The sign reverses when the radii are reduced. For $0<s<1$ we have $d/s>d$, and (6) gives $V(sr,d)>s^3V(r,d)$ whenever $0<d<2r$. The union then retains a larger fraction of its volume than an isolated atom does, because the spheres uncover each other as they shrink.

## The size of the shortfall

Define the shortfall as the volume by which the enlarged union fails to reach cubic growth:

$$\Delta=s^3V(r,d)-V(sr,d).$$

By (7) the first term equals $V(sr,sd)$. The shortfall is therefore the volume gained when two spheres of radius $sr$ are moved apart from $d$ to $sd$. For $d\le2r$ the final distance obeys $sd\le2sr$, so that (5), with $sr$ in place of $r$, holds along the whole path:

$$\Delta=\int_d^{sd}\pi\left(s^2r^2-\frac{u^2}{4}\right)du.$$

The integration gives

$$\Delta=\pi\left[s^2r^2(sd-d)-\frac{s^3d^3-d^3}{12}\right].$$

With $s^3-1=(s-1)(s^2+s+1)$ this becomes

$$\Delta=\pi d(s-1)\left[s^2r^2-\frac{(s^2+s+1)d^2}{12}\right],
\qquad 0\le d\le2r. \tag{8}$$

The bracket can also be shown to be positive directly. Because $d^2\le4r^2$, it is at least

$$r^2\left[s^2-\frac{s^2+s+1}{3}\right]
=\frac{r^2}{3}(2s^2-s-1)
=\frac{r^2}{3}(2s+1)(s-1),$$

which is positive for $s>1$. This confirms (1) for spheres that overlap at the start.

For $0<d<2r$ and a sufficiently small enlargement, setting $s=1$ inside the bracket of (8) gives the leading term

$$\Delta\approx(s-1)\,d\;\pi\left(r^2-\frac{d^2}{4}\right).$$

This is the area of the contact disc times $(s-1)d$, the distance by which the nuclei would have to separate to keep the figure in proportion. At contact, $d=2r$, the disc has no area and the shortfall starts at second order: (8) then gives $\Delta\approx2\pi r^3(s-1)^2$.

## The same result seen from the overlap

Let $L(r,d)$ be the volume common to both spheres. Adding two atomic volumes counts this region twice, so

$$V(r,d)=2V_1(r)-L(r,d). \tag{9}$$

Insert (9) in the definition of $\Delta$. The atomic terms cancel because $V_1(sr)=s^3V_1(r)$, and

$$\Delta=L(sr,d)-s^3L(r,d). \tag{10}$$

The union grows by less than $s^3$ precisely because the overlap grows by more. From (3) and (9), for $d\le2r$,

$$L(r,d)=\frac{4\pi r^3}{3}-\pi r^2d+\frac{\pi d^3}{12}
=\frac{\pi}{12}(2r-d)^2(4r+d). \tag{11}$$

To verify the factored form, expand

$$(4r^2-4rd+d^2)(4r+d)=16r^3-12r^2d+d^3,$$

where the terms in $rd^2$ cancel, and multiply by $\pi/12$.

# Part II. The least growth, many spheres and an example

## Symbols and results carried over

Two spheres of radius $r$ have centres a distance $d$ apart, and $V(r,d)$ is the volume of their union. The radii are multiplied by $s>1$ at fixed $d$. An isolated sphere grows by the factor $s^3$. Part I showed that

$$V(r,d)=\frac{4\pi r^3}{3}+\pi r^2d-\frac{\pi d^3}{12}
\quad(0\le d\le2r),$$

that $V=8\pi r^3/3$ for $d\ge2r$, and that $V(sr,d)<s^3V(r,d)$ for $0<d<2sr$. The shortfall from cubic growth is $\Delta=s^3V(r,d)-V(sr,d)$, given by (8) for $d\le2r$. The overlap volume $L$ is given by (11).

## The growth ratio as a function of distance

Let $x=d/r$. For $0\le x\le2$, divide the enlarged and original volumes by $\pi r^3$:

$$R(x)=\frac{V(sr,d)}{V(r,d)}=\frac{N(x)}{D(x)},$$

$$N=\frac{4s^3}{3}+s^2x-\frac{x^3}{12},
\qquad D=\frac43+x-\frac{x^3}{12}.$$

The ratio starts at $R(0)=s^3$. Near $x=0$, keeping terms linear in $x$,

$$R(x)\approx s^3\,\frac{1+3x/(4s)}{1+3x/4}
\approx s^3\left[1-\frac{3(s-1)}{4s}x\right].$$

It therefore falls at once when the nuclei separate. To find where it stops falling, use $R'=(N'D-ND')/D^2$ with

$$N'=s^2-\frac{x^2}{4},\qquad D'=1-\frac{x^2}{4}.$$

The two products are

$$N'D=\frac{4s^2}{3}+s^2x-\frac{s^2x^3}{12}-\frac{x^2}{3}-\frac{x^3}{4}+\frac{x^5}{48},$$

$$ND'=\frac{4s^3}{3}+s^2x-\frac{x^3}{12}-\frac{s^3x^2}{3}-\frac{s^2x^3}{4}+\frac{x^5}{48}.$$

In the difference the terms in $x$ and $x^5$ cancel. The coefficient of $x^3$ is

$$-\frac{s^2}{12}-\frac14+\frac1{12}+\frac{s^2}{4}=\frac{s^2-1}{6}.$$

Hence

$$N'D-ND'=-\frac{4s^2(s-1)}{3}+\frac{(s^3-1)x^2}{3}+\frac{(s^2-1)x^3}{6}
=-\frac{s-1}{6}\,g(x),$$

$$g(x)=8s^2-2(s^2+s+1)x^2-(s+1)x^3. \tag{12}$$

For $x>0$ the function $g$ falls steadily. It starts at $g(0)=8s^2>0$ and reaches

$$g(2)=8s^2-8(s^2+s+1)-8(s+1)=-16(s+1)<0.$$

It has one zero between 0 and 2. Since $R'$ has the opposite sign to $g$, the ratio falls up to that zero and rises after it.

For $2\le x\le2s$ the original spheres are separate and the enlarged ones overlap or touch. The denominator is then the constant $8/3$, while $N'=s^2-x^2/4$ is positive until $x=2s$. The ratio continues to rise and returns to $s^3$ at $x=2s$. The zero of $g$ is thus the minimum over the whole range.

For $s=1.17$ the zero lies at $x=1.0783$, and the least growth of the union is 52.01 percent. Other separations give the following growths.

| $d/r$ | Growth of the union (percent) |
|---:|---:|
| 0.00 | 60.16 |
| 0.50 | 54.12 |
| 1.00 | 52.05 |
| 1.50 | 53.11 |
| 2.00 | 57.75 |
| 2.20 | 59.74 |
| 2.34 | 60.16 |

The pair at $d/r=2.00$ only touches before scaling, and the pair at 2.20 is separate. Both grow by less than 60.16 percent because they overlap afterwards.

## A lower bound for two equal spheres

The local power law of the union is

$$p=\frac{r}{V}\frac{\partial V}{\partial r}.$$

For an isolated sphere $p=3$. For an overlapping pair, $\partial V/\partial r=4\pi r^2+2\pi rd$, and therefore

$$p(x)=\frac{4+2x}{4/3+x-x^3/12}.$$

Compare $p$ with $8/3$. The numerator minus $8/3$ times the denominator is

$$4+2x-\frac{32}{9}-\frac{8x}{3}+\frac{2x^3}{9}
=\frac29(x^3-3x+2)=\frac29(x-1)^2(x+2)\ge0.$$

So $p\ge8/3$, with equality at $x=1$. For separate spheres $p=3$, which also satisfies the bound. Integrating $\partial\ln V/\partial\ln r=p$ from $r$ to $sr$ at fixed $d$ gives

$$V(sr,d)>s^{8/3}V(r,d),\qquad s>1. \tag{13}$$

The inequality is strict because $x$ equals 1 at no more than one point of the integration, and $p>8/3$ everywhere else. For $s=1.17$ the bound is $1.17^{8/3}\approx1.520$, which agrees with the least ratio to the three decimals shown. The growth of two equal spheres is therefore confined between the powers $8/3$ and 3 of the scale factor.

## Any number of spheres, with any radii

Many ligands contain more than two atoms, with different radii. The upper bound $s^3$ still holds. Let sphere $i$ have centre $\mathbf c_i$ and radius $\rho_i=sr_i$, with all centres distinct. Assign each point $\mathbf q$ of the union to the sphere for which

$$|\mathbf q-\mathbf c_i|^2-\rho_i^2$$

is smallest. This quantity is negative inside sphere $i$. A point of the union makes it negative for at least one sphere, so the smallest value is negative and the point lies inside the sphere to which it is assigned. The union is thus divided into pieces without overlap.

The quantities for spheres $i$ and $j$ differ by an expression linear in $\mathbf q$. Pieces $i$ and $j$ therefore meet, if at all, on a flat facet perpendicular to $\mathbf c_j-\mathbf c_i$. Let $a_{ij}$ be its area, $d_{ij}=|\mathbf c_j-\mathbf c_i|$, and $\mathbf e_{ij}$ the unit vector from $\mathbf c_i$ to $\mathbf c_j$. Let $A_i$ be the exposed area of sphere $i$.

Apply the divergence theorem to the field $\mathbf q-\mathbf c_i$, whose divergence is 3, in piece $i$ of volume $V_i$. On the exposed surface its outward component is $\rho_i$. On a facet it is the constant $h_{ij}=(\mathbf q-\mathbf c_i)\cdot\mathbf e_{ij}$. Hence

$$3V_i=\rho_iA_i+\sum_{j\ne i}a_{ij}h_{ij}.$$

When the pieces are added, each facet appears twice. Since $\mathbf e_{ji}=-\mathbf e_{ij}$,

$$h_{ij}+h_{ji}=(\mathbf q-\mathbf c_i)\cdot\mathbf e_{ij}-(\mathbf q-\mathbf c_j)\cdot\mathbf e_{ij}
=(\mathbf c_j-\mathbf c_i)\cdot\mathbf e_{ij}=d_{ij}.$$

The total volume $V$ then obeys

$$3V=\sum_i\rho_iA_i+\sum_{i<j}a_{ij}d_{ij}. \tag{14}$$

When $s$ increases by $ds$, the exposed surface of sphere $i$ moves outward by $r_i\,ds$. Thus $dV/ds=\sum_ir_iA_i$, and $s\,dV/ds=\sum_i\rho_iA_i$. With (14),

$$\frac{d\ln V}{d\ln s}=3-\frac{1}{V}\sum_{i<j}a_{ij}d_{ij}\le3. \tag{15}$$

Integration shows that the union grows by at most $s^3$, and by less if any two pieces share a facet of nonzero area during part of the scaling. The lower bound (13) was proved for two equal spheres and can fail for larger groups. The ethyl group with its hydrogens, treated below, grows by about 41 percent at $s=1.17$, less than the 52.0 percent that (13) would require.

## Example: the carbon pair of an ethyl ligand

Diethylzinc is a precursor for zinc oxide films. Take the two carbons of one ethyl group as the pair, with Bondi radius $r=1.70$ Å and a rough bond length $d=1.54$ Å. Then $d/r=0.9059$, and the enlarged radius is $1.17\times1.70=1.989$ Å.

Each atom grows from 20.580 to 32.960 Å$^3$, or by 60.16 percent. The three terms of (3), in Å$^3$, give for the union

$$V(r,d)=20.6+14.0-1.0=33.6,$$

$$V(sr,d)=33.0+19.1-1.0=51.1.$$

With more digits the volumes are 33.605 and 51.144 Å$^3$, or 0.03361 and 0.05114 nm$^3$. Their ratio is

$$\frac{51.144}{33.605}=1.5219,$$

a growth of 52.19 percent. Cubic growth would have given 53.823 Å$^3$. Equation (8) gives the difference directly:

$$\Delta=\pi(1.54)(0.17)\left[1.3689(1.70)^2-\frac{3.5389(1.54)^2}{12}\right]
=2.68\ \text{Å}^3.$$

The overlap grows from 7.554 to 14.777 Å$^3$, by 95.62 percent. This is well above 60.16 percent, as (10) requires.

As a test that does not use (3), the volumes were also found by dividing space into cubes of edge 0.04 Å and counting those whose midpoints lie in either sphere. The growth was again 52.19 percent. When the carbon separation was scaled by 1.17 as well, the count gave 60.14 percent. Equation (7) requires 60.16 percent, and the small difference comes from the finite size of the cubes.

The result depends little on the rough bond length. At fixed radius, distances of 1.49 and 1.59 Å give 52.26 and 52.13 percent. At fixed distance, radii of 1.60 and 1.80 Å give 52.09 and 52.31 percent. The variation is small because $d/r$ lies near the minimum at 1.0783.

## What the pair leaves out of the real ligand

The carbon pair omits the five hydrogens of the ethyl group. In an idealized tetrahedral geometry, with hydrogen radius 1.20 Å and a rough C–H distance of 1.09 Å, the whole group grows from 43.19 to 60.97 Å$^3$, by about 41 percent. The hydrogens add about 9.6 Å$^3$ to the carbon pair before scaling and 9.8 Å$^3$ after it, so their contribution hardly changes. Along a C–H bond, the hydrogen sphere extends beyond the carbon sphere by $1.09+1.20-1.70=0.59$ Å before scaling, but by $1.09+1.404-1.989=0.505$ Å afterwards. The larger carbon sphere gains more radius and overtakes part of the hydrogen.

Buried-volume calculations usually omit hydrogens, but they count only what lies within a chosen sphere around the metal. With a sphere of radius 3.5 Å and a rough Zn–C distance of 1.95 Å, the carbon pair fills about 15 percent of the sphere before scaling and 21 percent after it. The counted volume grows by 40.0 percent, less than the 52.19 percent of the complete pair. Before rounding, these shares correspond to about 27.0 and 37.8 Å$^3$. The part outside the sphere therefore grows from about 6.6 to 13.3 Å$^3$, and much of the added volume is not counted.

These figures describe one rigid ethyl group. The second ethyl group is absent, and a real molecule changes its conformation. The shares are therefore not the buried volume of diethylzinc. Nor do hard-sphere volumes by themselves determine a reaction rate, which also depends on electronic structure and on the path of approach. Comparisons between precursors require the same set of atomic radii, scale factor, treatment of hydrogens and radius of the counting sphere throughout. The metal–ligand distances must also be chosen by the same rule, because a ligand placed farther from the metal fills less of the counting sphere. The numerical output following these notes lists the input values and the main results.

## Computed results

```
radius scale factor s = 1.17
carbon Bondi radius = 1.70 angstrom
scaled carbon radius = 1.989 angstrom
C-C distance (rough) = 1.54 angstrom
distance over radius d/r = 0.9059
s cubed = 1.601613
atom volume before = 20.580 angstrom^3
atom volume after = 32.960 angstrom^3
atom growth = 60.16 percent
union volume before = 33.605 angstrom^3
union volume after = 51.144 angstrom^3
union before, converted = 0.03361 nm^3
union after, converted = 0.05114 nm^3
union growth = 52.19 percent
overlap volume before = 7.554 angstrom^3
overlap volume after = 14.777 angstrom^3
overlap growth = 95.62 percent
s^3 times old union = 53.823 angstrom^3
shortfall = 2.679 angstrom^3
union growth by 3D count = 52.19 percent
growth by 3D count, distance scaled too = 60.14 percent
d/r of least growth = 1.0783
d of least growth for carbon = 1.833 angstrom
least union growth = 52.01 percent
union growth at d/r = 0.00: 60.16 percent
union growth at d/r = 0.50: 54.12 percent
union growth at d/r = 1.00: 52.05 percent
union growth at d/r = 1.50: 53.11 percent
union growth at d/r = 2.00: 57.75 percent
union growth at d/r = 2.20: 59.74 percent
union growth at d/r = 2.34: 60.16 percent
union growth at d = 1.49 angstrom: 52.26 percent
union growth at d = 1.59 angstrom: 52.13 percent
union growth at r = 1.60 angstrom: 52.09 percent
union growth at r = 1.80 angstrom: 52.31 percent
H Bondi radius = 1.20 angstrom
C-H distance (rough) = 1.09 angstrom
ethyl with H, volume before = 43.19 angstrom^3
ethyl with H, volume after = 60.97 angstrom^3
ethyl with H, growth = 41.1 percent
Zn-C distance (rough) = 1.95 angstrom
buried-volume sphere radius = 3.5 angstrom
C2 share of that sphere before = 15.1 percent
C2 share of that sphere after = 21.1 percent
growth of clipped C2 volume = 40.0 percent
```
